# When a converged Kohn-Sham state is a local energy minimum: verification in Python

```python
# Under test (Hartree atomic units; ring of M points, site charges rho_j = h n_j):
#  (A) chi0 = d rho / d v_s at fixed N is negative semidefinite, null space = constants
#      (aufbau occupations, connected system). At fixed mu and kT > 0 the sign holds but
#      constants leave the null space; non-aufbau filling can break the sign.
#  (B) With K = -chi0^-1 + W + Fx on neutral charge changes, the energy under orbital
#      rotations kappa is E2 = 2 sum D|kappa|^2 + (1/2) drho (W+Fx) drho, its minimum at
#      fixed drho is (1/2) drho K drho, and its Hessian has the negative count of K.
#      Spin channel (collinear, kappa_down = -kappa_up): Km = -chi0^-1 + Fx. Its negative
#      modes are counted without spin tilts, which make each of them threefold.
#      Screened response chi = -K^-1.
# W: soft Coulomb with chord distance. Ex = -(3/4) A int n^(4/3), spin scaled.
# D = eps_a - eps_i, B = 4 phi_a phi_i, Q = orthonormal basis of neutral vectors.
import numpy as np
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq, root
from scipy.special import expit
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)
L, M, NO = 12.0, 24, 3
h = L / M
NV = M - NO
x = h * np.arange(M)
I = np.eye(M)
T = (2 * I - np.roll(I, 1, 0) - np.roll(I, -1, 0)) / (2 * h * h)
chord = (L / np.pi) * np.sin(np.pi * (x[:, None] - x[None, :]) / L)
W = 1 / np.sqrt(chord**2 + 1)
one = np.ones(M)
Q = null_space(one[None, :])
occ = np.zeros(M); occ[:NO] = 2

def solve(v, kin=T):
    return np.linalg.eigh(kin + np.diag(v))

def dens(v, f=occ, kin=T):
    return solve(v, kin)[1]**2 @ f

def fd_chi(fun, v, s=1e-4):
    return np.array([(fun(v + s * I[l]) - fun(v - s * I[l])) / (2 * s) for l in range(M)]).T

def sos_chi(e, c, f, fp=None):
    de = e[:, None] - e[None, :]
    near = np.abs(de) < 1e-7
    wt = (f[:, None] - f[None, :]) / np.where(near, 1.0, de)
    lim = np.zeros((M, M)) if fp is None else 0.5 * (fp[:, None] + fp[None, :])
    wt = np.where(near, lim, wt)
    pr = (c[:, :, None] * c[:, None, :]).reshape(M, -1)
    return (pr * wt.ravel()) @ pr.T

def scf(vext, A):
    rho = one * 2 * NO / M
    for _ in range(3000):
        vs = vext + W @ rho - A * (rho / h)**(1 / 3)
        new = dens(vs)
        if np.abs(new - rho).max() < 1e-13:
            return rho, vs
        rho = 0.5 * (rho + new)
    raise RuntimeError('scf not converged')

def spin_piece(C):
    G = C @ np.linalg.inv(C.conj().T @ C)
    return np.real(np.sum(G * C.conj(), 1)), np.real(np.sum(C.conj() * (T @ G)))

def parts(Cu, Cd, vext):
    # returns (kinetic + external + Hartree, exchange per unit A) from the definition
    ru, tu = spin_piece(Cu); rd, td = spin_piece(Cd); r = ru + rd
    ex = -0.375 * h * np.sum((2 * ru / h)**(4 / 3) + (2 * rd / h)**(4 / 3))
    return np.array([tu + td + vext @ r + 0.5 * r @ W @ r, ex])

def fd_hessian(c, vext, sign, s=1e-3):
    n = NO * NV; U = s * np.eye(n)
    def en(k):
        d = c[:, NO:] @ k.reshape(NV, NO)
        return parts(c[:, :NO] + d, c[:, :NO] + sign * d, vext)
    e0 = en(np.zeros(n))
    dg = [en(U[a]) + en(-U[a]) - 2 * e0 for a in range(n)]
    H = np.zeros((2, n, n))
    for a in range(n):
        H[:, a, a] = dg[a] / s**2
        for b in range(a):
            both = en(U[a] + U[b]) + en(-U[a] - U[b]) - 2 * e0
            H[:, a, b] = H[:, b, a] = (both - dg[a] - dg[b]) / (2 * s**2)
    return H

def fx(rho, A):
    return np.diag(-(A / 3) * (rho / h)**(-2 / 3) / h)

def eigs(S):
    return np.linalg.eigvalsh(0.5 * (S + S.T))

print(f"L = {L} bohr, M = {M}, h = {h} bohr, N = {2*NO}, softening = 1 bohr")
print("-- ring with v_ext = 0.3 cos(2 pi x/L) + 0.1 sin(4 pi x/L) Ha, A = 1 --")
A = 1.0
vext = 0.3 * np.cos(2 * np.pi * x / L) + 0.1 * np.sin(4 * np.pi * x / L)
rho, vs = scf(vext, A)
e, c = solve(vs)
chi = sos_chi(e, c, occ); chi_fd = fd_chi(dens, vs)
assert e[NO] - e[NO - 1] > 0.1
assert np.abs(chi - chi_fd).max() < 1e-6
ev = eigs(chi_fd)
assert abs(ev[-1]) < 1e-6 and ev[-2] < -1e-3 and np.abs(chi @ one).max() < 1e-12
print(f"gap = {e[NO]-e[NO-1]:.4f} Ha")
print(f"chi0 eigenvalues: top {ev[-1]:.1e}, next {ev[-2]:.4f}, lowest {ev[0]:.4f} 1/Ha")
P = c[:, :NO] @ c[:, :NO].T
u = rng.normal(size=M); uai = c[:, NO:].T @ (u[:, None] * c[:, :NO])
D = e[NO:, None] - e[None, :NO]
assert abs(np.sum(uai**2) - 0.5 * np.sum((u[:, None] - u[None, :])**2 * P**2)) < 1e-11
assert abs(u @ chi_fd @ u + 4 * np.sum(uai**2 / D)) < 1e-5
nb = min(abs(P[j, (j + 1) % M]) for j in range(M)); assert nb > 1e-2
print(f"smallest neighbour element of occupied projector = {nb:.4f}")
bad = np.zeros(M); bad[1:3] = 2
cb = fd_chi(lambda v: dens(v, bad), vs)
assert np.abs(cb - sos_chi(e, c, bad)).max() < 1e-5 and eigs(cb)[-1] > 0.1
print(f"non-aufbau filling (0,2,2): top chi0 eigenvalue = {eigs(cb)[-1]:.4f} 1/Ha")
Tc = T.copy()
Tc[0, M - 1] = Tc[M - 1, 0] = Tc[M // 2 - 1, M // 2] = Tc[M // 2, M // 2 - 1] = 0
two = np.zeros(M); two[:2] = 2
cc = fd_chi(lambda v: dens(v, two, Tc), vext)
left = (np.arange(M) < M // 2) * 1.0
ncut = int(np.sum(eigs(cc) > -1e-6))
assert ncut == 2 and np.abs(cc @ left).max() < 1e-6 and np.abs(chi_fd @ left).max() > 1e-2
print(f"ring cut in two pieces, N = 4: null space dimension = {ncut}")
kT = 0.1
fermi = lambda en, mu: 2 * expit(-(en - mu) / kT)
level = lambda en: brentq(lambda m: fermi(en, m).sum() - 2 * NO, -20, 20, xtol=1e-14)
mu0 = level(e)
def thermal(v, fixN):
    en, cv = solve(v)
    return cv**2 @ fermi(en, level(en) if fixN else mu0)
f = fermi(e, mu0); fp = -f * (1 - f / 2) / kT
cmu = sos_chi(e, c, f, fp); g = c**2 @ fp
cN = cmu - np.outer(g, g) / fp.sum()
fmu = fd_chi(lambda v: thermal(v, False), vs); fN = fd_chi(lambda v: thermal(v, True), vs)
assert np.abs(cmu - fmu).max() < 1e-6 and np.abs(cN - fN).max() < 1e-6
assert abs(eigs(fN)[-1]) < 1e-6 and eigs(fN)[-2] < -1e-3 and eigs(fmu)[-1] < -1e-3
assert np.abs(fmu @ one - g).max() < 1e-5
print(f"kT = {kT} Ha: top eigenvalue fixed N {eigs(fN)[-1]:.1e}, fixed mu {eigs(fmu)[-1]:.4f} 1/Ha")
print(f"fixed mu: 1.chi.1 = {one @ fmu @ one:.4f} 1/Ha, sum f' = {fp.sum():.4f} 1/Ha")

F = W + fx(rho, A)
cinv = np.linalg.inv(Q.T @ chi @ Q)
K = -cinv + Q.T @ F @ Q
B = 4 * (c[:, NO:, None] * c[:, None, :NO]).reshape(M, -1)
assert np.abs(chi_fd + 0.25 * (B / D.ravel()) @ B.T).max() < 1e-6
kap = rng.normal(size=(NV, NO)) + 1j * rng.normal(size=(NV, NO)); kap /= np.linalg.norm(kap)
def rot(ku, kd):
    return parts(c[:, :NO] + c[:, NO:] @ ku, c[:, :NO] + c[:, NO:] @ kd, vext) @ [1, A]
E0 = rot(0 * kap, 0 * kap); s = 1e-3
dr = B @ kap.real.ravel()
E2 = 2 * np.sum(D * abs(kap)**2) + 0.5 * dr @ F @ dr
assert abs(rot(s * kap, s * kap) - rot(-s * kap, -s * kap)) / (2 * s) < 1e-5
assert abs((rot(s * kap, s * kap) + rot(-s * kap, -s * kap) - 2 * E0) / (2 * s * s) - E2) < 1e-4
Hp = fd_hessian(c, vext, +1); H = Hp[0] + A * Hp[1]
Bq = Q.T @ B
Kred = np.linalg.inv(Bq @ np.linalg.solve(H, Bq.T))
assert np.abs(Kred - K).max() < 1e-4 * np.abs(K).max()
diel = np.linalg.eigvals(Q.T @ (I - chi_fd @ F) @ Q)
assert np.abs(diel.imag).max() < 1e-6 and diel.real.min() > 0 and eigs(K)[0] > 0
low = eigh(H, np.diag(4 * D.ravel()), eigvals_only=True)[0]
assert abs(low - min(1, diel.real.min())) < 1e-4 and eigs(Q.T @ F @ Q)[0] < 0
print(f"lowest eigenvalue: W+Fx {eigs(Q.T@F@Q)[0]:.4f}, K {eigs(K)[0]:.4f}, orbital Hessian {eigs(H)[0]:.4f} Ha")
print(f"1 - chi0 F eigenvalues {diel.real.min():.4f} to {diel.real.max():.4f}; lowest of H/(4D) {low:.4f}")
for _ in range(200):
    ks = rng.normal(size=(2, NV, NO)) + 1j * rng.normal(size=(2, NV, NO))
    ks *= 0.05 / np.linalg.norm(ks)
    assert rot(ks[0], ks[1]) > E0
def Ts(target):
    y = root(lambda z: Q.T @ (dens(vs + Q @ z) - target), np.zeros(M - 1), tol=1e-13).x
    v = vs + Q @ y
    assert np.abs(dens(v) - target).max() < 1e-9
    return solve(v)[0] @ occ - v @ target
y = rng.normal(size=M - 1); y /= np.linalg.norm(y); t = 2e-3
tp, t0, tm = Ts(rho + t * Q @ y), Ts(rho), Ts(rho - t * Q @ y)
curv = (tp + tm - 2 * t0) / t**2
assert abs((tp - tm) / (2 * t) + vs @ Q @ y) < 1e-3  # cubic term is O(t^2)
assert abs(curv + y @ cinv @ y) < 1e-3 * abs(curv)
print(f"Ts curvature: inversion {curv:.4f} Ha, -chi0^-1 {-y @ cinv @ y:.4f} Ha")
resp = (scf(vext + 1e-4 * u, A)[0] - scf(vext - 1e-4 * u, A)[0]) / 2e-4
assert np.abs(resp + Q @ np.linalg.solve(K, Q.T @ u)).max() < 1e-6

print("-- uniform ring, v_ext = 0 --")
n0 = 2 * NO / L; zero = 0 * x
eps = lambda m: (1 - np.cos(2 * np.pi * m / M)) / h**2
e, c = solve(zero)
print(f"n = {n0} 1/bohr, n^(-2/3)/3 = {n0**(-2/3)/3:.4f} bohr^(2/3)")
print("eps_m, m=0..5 (Ha): " + " ".join(f"{eps(m):.4f}" for m in range(6)))
print(f"gap = {e[3]-e[2]:.4f} Ha = {(e[3]-e[2])*EV:.2f} eV")
chi_fd = fd_chi(dens, zero); cq = {}; wq = {}
for p in range(1, M // 2 + 1):
    cq[p] = -(4 / L) * sum(1 / (eps(k + p) - eps(k)) for k in (-1, 0, 1) if k + p > 1)
    wave = np.cos(2 * np.pi * p * x / L)
    wq[p] = h * W[0] @ wave
    assert np.abs(chi_fd @ wave / h - cq[p] * wave).max() < 1e-6
    if p <= 4:
        print(f"p={p}: q={2*np.pi*p/L:.4f}/bohr chi0={cq[p]:.4f}/(Ha bohr)"
              f" -1/chi0={-1/cq[p]:.4f} w={wq[p]:.4f} Ha bohr")
D = e[NO:, None] - e[None, :NO]
wave = np.cos(6 * np.pi * x / L)
base = parts(c[:, :NO], c[:, :NO], zero)
def shift(lam, sign):
    return parts(solve(lam * wave)[1][:, :NO], solve(sign * lam * wave)[1][:, :NO], zero) - base
lam = 0.01
print(f"trial potential {lam} cos(qx) Ha, p=3: amplitude of dn or m = {cq[3]*lam:.5f} 1/bohr")
expected = {(1, 1.0): 0, (1, 1.8): 0, (1, 3.0): 2, (-1, 1.0): 0, (-1, 1.8): 2, (-1, 3.0): 6}
for sign, name in ((1, 'charge'), (-1, 'spin')):
    Hp = fd_hessian(c, zero, sign); har = (sign + 1) / 2
    Ac = (-1 / cq[3] + har * wq[3]) * 3 * n0**(2 / 3)
    d = shift(1e-3, sign); Afd = -d[0] / d[1]
    assert abs(Ac - Afd) < 1e-4 * Ac
    print(f"{name}: critical A = {Ac:.4f} (formula), {Afd:.4f} (energies) Ha bohr^(1/3)")
    for A in (1.0, 1.8, 3.0):
        fxq = -(A / 3) * n0**(-2 / 3)
        Kq = {p: -1 / cq[p] + har * wq[p] + fxq for p in cq}
        assert min(Kq, key=Kq.get) == 3
        negK = sum((1 if p == M // 2 else 2) for p in Kq if Kq[p] < 0)
        H = Hp[0] + A * Hp[1]; negH = int(np.sum(eigs(H) < 0))
        assert negK == negH == expected[(sign, A)]
        low = eigh(H, np.diag(4 * D.ravel()), eigvals_only=True)[0]
        assert abs(low - min(1, min(-cq[p] * Kq[p] for p in cq))) < 1e-4
        pred = L / 4 * Kq[3] * (cq[3] * lam)**2; dE = shift(lam, sign) @ [1, A]
        assert abs(dE - pred) < 2e-2 * abs(pred)  # quartic terms in lam
        print(f" A={A}: fx={fxq:.4f} K(3)={Kq[3]:.4f} Ha bohr, -chi0 K={-cq[3]*Kq[3]:.4f}, negative modes {negH}")
        print(f"   dE: (L/4) K dn^2 = {pred:.4e} Ha, direct = {dE:.4e} Ha = {dE*EV*1e3:.3f} meV")
print("no test failed")
```

Printed output:

```
L = 12.0 bohr, M = 24, h = 0.5 bohr, N = 6, softening = 1 bohr
-- ring with v_ext = 0.3 cos(2 pi x/L) + 0.1 sin(4 pi x/L) Ha, A = 1 --
gap = 0.3493 Ha
chi0 eigenvalues: top 5.3e-12, next -0.0419, lowest -0.6694 1/Ha
smallest neighbour element of occupied projector = 0.0752
non-aufbau filling (0,2,2): top chi0 eigenvalue = 0.6115 1/Ha
ring cut in two pieces, N = 4: null space dimension = 2
kT = 0.1 Ha: top eigenvalue fixed N 7.6e-12, fixed mu -0.0432 1/Ha
fixed mu: 1.chi.1 = -9.0646 1/Ha, sum f' = -9.0646 1/Ha
lowest eigenvalue: W+Fx -1.4433, K 1.2899, orbital Hessian 1.4084 Ha
1 - chi0 F eigenvalues 0.7958 to 2.0047; lowest of H/(4D) 0.7958
Ts curvature: inversion 8.7576 Ha, -chi0^-1 8.7576 Ha
-- uniform ring, v_ext = 0 --
n = 0.5 1/bohr, n^(-2/3)/3 = 0.5291 bohr^(2/3)
eps_m, m=0..5 (Ha): 0.0000 0.1363 0.5359 1.1716 2.0000 2.9647
gap = 0.3996 Ha = 10.87 eV
p=1: q=0.5236/bohr chi0=-0.8342/(Ha bohr) -1/chi0=1.1988 w=1.6954 Ha bohr
p=2: q=1.0472/bohr chi0=-0.9440/(Ha bohr) -1/chi0=1.0593 w=0.7718 Ha bohr
p=3: q=1.5708/bohr chi0=-1.2975/(Ha bohr) -1/chi0=0.7707 w=0.3869 Ha bohr
p=4: q=2.0944/bohr chi0=-0.6065/(Ha bohr) -1/chi0=1.6488 w=0.2029 Ha bohr
trial potential 0.01 cos(qx) Ha, p=3: amplitude of dn or m = -0.01298 1/bohr
charge: critical A = 2.1877 (formula), 2.1877 (energies) Ha bohr^(1/3)
 A=1.0: fx=-0.5291 K(3)=0.6285 Ha bohr, -chi0 K=0.8155, negative modes 0
   dE: (L/4) K dn^2 = 3.1743e-04 Ha, direct = 3.1732e-04 Ha = 8.635 meV
 A=1.8: fx=-0.9524 K(3)=0.2052 Ha bohr, -chi0 K=0.2662, negative modes 0
   dE: (L/4) K dn^2 = 1.0363e-04 Ha, direct = 1.0361e-04 Ha = 2.819 meV
 A=3.0: fx=-1.5874 K(3)=-0.4298 Ha bohr, -chi0 K=-0.5577, negative modes 2
   dE: (L/4) K dn^2 = -2.1708e-04 Ha, direct = -2.1695e-04 Ha = -5.904 meV
spin: critical A = 1.4565 (formula), 1.4565 (energies) Ha bohr^(1/3)
 A=1.0: fx=-0.5291 K(3)=0.2416 Ha bohr, -chi0 K=0.3134, negative modes 0
   dE: (L/4) K dn^2 = 1.2201e-04 Ha, direct = 1.2199e-04 Ha = 3.319 meV
 A=1.8: fx=-0.9524 K(3)=-0.1817 Ha bohr, -chi0 K=-0.2358, negative modes 2
   dE: (L/4) K dn^2 = -9.1798e-05 Ha, direct = -9.1721e-05 Ha = -2.496 meV
 A=3.0: fx=-1.5874 K(3)=-0.8167 Ha bohr, -chi0 K=-1.0597, negative modes 6
   dE: (L/4) K dn^2 = -4.1250e-04 Ha, direct = -4.1228e-04 Ha = -11.219 meV
no test failed
```
